\section*{Which Valence States Set the Electron Mass in Indium Oxide?}

\section*{An estimate from the gap}

\textbf{Q:} I want the electron mass at the conduction minimum of In$_2$O$_3$. The fundamental gap is roughly $E_g=2.8$ eV. I take a momentum strength $E_P=16$ eV and use the two-band formula
\begin{equation}
\frac{m_0}{m^*}=1+\frac{E_P}{E_g}=1+\frac{16}{2.8}=6.71,
\qquad m^*=0.149\,m_0 .
\end{equation}
The states nearest in energy repel most strongly, so surely the valence top sets the mass.

\textbf{A:} Nearness helps only if the two states are coupled. What is your $E_P$ made of?

\textbf{Q:} The momentum matrix element between the conduction minimum $c$ and the valence top $v$: $E_P=(2/m_0)|\langle c|p_x|v\rangle|^2$.

\textbf{A:} Then that element needs checking before a number is assigned to it. Let us derive the formula with all bands kept. Write a Bloch state as $e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}$. Moving the exponential through $p^2/2m_0+V$ replaces $\mathbf p$ by $\mathbf p+\hbar\mathbf k$, so $u_{\mathbf k}$ is an eigenfunction of
\begin{equation}
H_{\mathbf k}=\frac{p^2}{2m_0}+V+\frac{\hbar}{m_0}\mathbf k\cdot\mathbf p+\frac{\hbar^2k^2}{2m_0}.
\end{equation}
I neglect spin-orbit coupling and take $V$ to be local. The minimum is at $\Gamma$ and is a single s-like state, unchanged by every operation of the point group $T_h$; its label is $A_g$. For $\mathbf k$ along $x$, second-order perturbation theory gives
\begin{equation}
E(k)=E_c+\frac{\hbar k}{m_0}\langle c|p_x|c\rangle+\frac{\hbar^2k^2}{2m_0}
+\frac{\hbar^2k^2}{m_0^2}\sum_{n\ne c}\frac{|\langle c|p_x|n\rangle|^2}{E_c-E_n}.
\end{equation}
The linear term vanishes, because $c$ has definite parity and $p_x$ is odd. With
\begin{equation}
C=\frac{\hbar^2}{2m_0},\qquad E_{Pn}=\frac{2}{m_0}|\langle c|p_x|n\rangle|^2,
\end{equation}
the prefactor of the sum obeys $(\hbar^2/m_0^2)|\langle c|p_x|n\rangle|^2=C\,E_{Pn}$. Setting $E-E_c=Ck^2\,m_0/m^*$ then yields
\begin{equation}
\frac{m_0}{m^*}=1+\sum_{n\neq c}\frac{E_{Pn}}{E_c-E_n}.
\label{eq:mass}
\end{equation}
The threefold axes of $T_h$ interchange $x$, $y$ and $z$, and its twofold axes remove the off-diagonal terms, so this mass is the same in all directions. Levels below $c$ make the electron lighter; levels above it have a negative denominator and make it heavier.

\section*{The missing matrix element}

\textbf{Q:} My formula is that sum cut down to its nearest term. What is wrong with the nearest term?

\textbf{A:} Bixbyite In$_2$O$_3$ has inversion symmetry, and electronic-structure calculations give the topmost valence states at $\Gamma$ the label $T_g$: a triplet of even parity. I take that label as an input. Let $I$ be inversion, with $I^2=1$ and $Ip_xI=-p_x$. If $c$ and $v$ are both even,
\begin{equation}
\langle c|p_x|v\rangle=\langle c|I\,(Ip_xI)\,I|v\rangle=-\langle c|p_x|v\rangle=0 .
\end{equation}
The strength belonging to your 2.8 eV denominator is therefore zero, not 16 eV. A model holding the conduction state and the $T_g$ states alone would return $m^*=m_0$.

\textbf{Q:} So any odd state will do instead?

\textbf{A:} No, odd parity is necessary but not sufficient. Since $c$ is unchanged by all operations, the three functions $p_x|c\rangle$, $p_y|c\rangle$, $p_z|c\rangle$ transform as the components of a vector, which is the representation $T_u$. States of different representations are orthogonal, so $\langle n|p_x|c\rangle$ can be nonzero only if $n$ is of type $T_u$. The odd types $A_u$ and $E_u$ drop out too.

\textbf{Q:} Are there enough $T_u$ states in the valence band to make a light electron?

\textbf{A:} Symmetry supplies plenty. The primitive cell has 24 oxygen atoms, hence 72 O 2p states without spin. The point group has 24 operations, and the oxygens sit at general positions: every operation except the identity moves each oxygen to a different site. The character of the 72-state set is thus 72 for the identity and zero otherwise. The character of $T_u$ for the identity is 3, so $T_u$ occurs
\begin{equation}
\frac{1}{24}\,(72\times3)=9
\end{equation}
times. The same count gives nine $T_g$ triplets. At most $9\times3=27$ of the 72 states can couple to the minimum. The count says nothing about their energies or strengths.

\section*{Moving one gap and not the other}

\textbf{Q:} I accept the zero. Yet a smaller gap should still go with a lighter electron, if all the valence states move together.

\textbf{A:} If they move together and the momentum strengths stay fixed, yes, because the $T_u$ levels move as well. A change of lattice constant alters the strengths too, and that can outweigh the change in the gaps. To separate the two causes, one must move the even level alone. Take a model crystal, not In$_2$O$_3$: a simple cubic cell of 0.50 nm with potential Fourier components $V_{100}=0.3$, $V_{110}=0.4$ and $V_{200}=0.9$ eV. At $\Gamma$ it has an s-like conduction state, an even doublet 2.085 eV below it, and an odd, vector-like triplet 3.190 eV below it. I use it only at $\Gamma$ and very close to it. Over the whole zone its bands overlap, so it is not an insulator. For this crystal, ``conduction'', ``valence'' and ``fundamental gap'' refer to the levels at $\Gamma$ alone. That is enough to test Eq.~(\ref{eq:mass}), whose sum runs over all other bands, filled or empty.

The curvature of the computed band gives $m^*=0.2839\,m_0$, and the sum in Eq.~(\ref{eq:mass}) gives the same value. The even doublet has zero strength to rounding error; the triplet has 8.145 eV. Used with that strength, the two gaps give
\begin{align}
\text{fundamental:}\quad &\frac{1}{1+8.145/2.085}=0.204,\\
\text{allowed:}\quad &\frac{1}{1+8.145/3.190}=0.281 .
\end{align}
The first is 28\% below the true mass, the second 1\% below it.

Now change the potential to $V_{110}=0.3$ and $V_{200}=1.1$ eV, with $V_{100}$ held fixed. The fundamental gap falls by 25\%, to 1.562 eV, while the allowed gap rises by 2\%, to 3.247 eV. With the strength held at 8.145 eV, your formula predicts a mass 21\% smaller. The computed mass rises by 1.5\%, to $0.288\,m_0$.

\textbf{Q:} And if the crystal loses its inversion centre?

\textbf{A:} Then the parity proof fails, and the coupling can appear unless the remaining symmetry forbids it. Adding an odd potential component of 0.3 eV that varies along $x$ to the first model crystal gives, for $p_x$, the former even doublet a strength of 0.160 eV, about 2\% of that of the triplet.

The rule also weakens away from $\Gamma$, even with inversion intact. To first order in $k$,
\begin{equation}
|c,k\rangle=|c\rangle+\frac{\hbar k}{m_0}\sum_n|n\rangle\frac{\langle n|p_x|c\rangle}{E_c-E_n},
\end{equation}
so $c$ acquires odd admixtures proportional to $k$, and the valence states do likewise. The momentum element between them then grows as $k$ and its square as $k^2$. In the model crystal, doubling a small $k$ multiplies the squared element by 3.99. Transitions across the fundamental gap are thus forbidden at $\Gamma$ and weakly allowed near it.

\section*{Numbers in the regime of indium oxide}

\textbf{Q:} Then I shall replace 2.8 eV by the lowest allowed gap and keep my formula.

\textbf{A:} That worked in the model crystal because one odd triplet held nearly all the weight. In In$_2$O$_3$ the $T_u$ states are spread through the valence band. Take round, rough parameters: $T_u$ levels at depths $\Delta_n=E_c-E_n$ of 3.6, 5.0 and 7.0 eV, with strengths 6, 6 and 4 eV. The total is your 16 eV. Then
\begin{equation}
\frac{m_0}{m^*}=1+\frac{6}{3.6}+\frac{6}{5.0}+\frac{4}{7.0}
=1+1.667+1.200+0.571=4.438,
\end{equation}
so $m^*=0.225\,m_0$. Your first estimate, $0.149\,m_0$, is 34\% below this. Putting all 16 eV at 3.6 eV gives $0.184\,m_0$, still 18\% too small. The denominator that reproduces the sum is the weighted harmonic mean
\begin{equation}
E_{\rm eff}=\frac{\sum_nE_{Pn}}{\sum_nE_{Pn}/\Delta_n}=\frac{16}{3.438}=4.65\ \text{eV}.
\end{equation}
It equals the lowest allowed gap only when all the weight sits in that one level.

\textbf{Q:} Suppose I know the mass and treat $E_P$ as a fit parameter. With 2.8 eV I need $E_P=3.438\times2.8=9.63$ eV, and the mass comes out right. What have I lost?

\textbf{A:} Two predictions. First, raise the $T_g$ level by 0.5 eV with the $T_u$ levels and all strengths fixed. Your fitted formula gives
\begin{equation}
\frac{m^*}{m_0}=\frac{1}{1+9.63/2.3}=0.193,
\end{equation}
a fall of 14\%. The model mass stays at 0.225, even when $T_g$ is coupled to the first $T_u$ level. The shortest path from $c$ through $T_g$ and back is $c\to T_u\to T_g\to T_u\to c$. It has four factors of $k$, so it cannot change the $k^2$ term.

Second, the fit misses the bending of the three-level band. Set $E_c=0$ and take $k$ along [100], where in this model $c$ couples to one state of each triplet. Every diagonal energy includes $Ck^2$. With $x=Ck^2$ and $\varepsilon=E-x$, the amplitudes $a_c$ and $a_n$ satisfy
\begin{align}
\varepsilon\,a_c&=\sum_n\sqrt{xE_{Pn}}\;a_n,\\
(\varepsilon+\Delta_n)\,a_n&=\sqrt{xE_{Pn}}\;a_c .
\end{align}
Solving the second line for $a_n$ and inserting it in the first gives
\begin{equation}
\varepsilon=x\sum_n\frac{E_{Pn}}{\Delta_n+\varepsilon}.
\end{equation}
For small $\varepsilon$, use $1/(\Delta_n+\varepsilon)\simeq1/\Delta_n-\varepsilon/\Delta_n^2$ and define $S_j=\sum_nE_{Pn}/\Delta_n^j$. Then $\varepsilon\simeq xS_1-x\varepsilon S_2$. Replacing $\varepsilon$ on the right by its leading value $xS_1$ gives
\begin{equation}
E\simeq x(1+S_1)-x^2S_1S_2 .
\end{equation}
The usual definition of the nonparabolicity $\alpha$ is $E(1+\alpha E)=\gamma$ with $\gamma=x(1+S_1)$, which means $E\simeq\gamma-\alpha\gamma^2$. Comparing the $x^2$ terms,
\begin{equation}
\alpha=\frac{S_1S_2}{(1+S_1)^2}.
\end{equation}
Here $S_1=3.438$ and $S_2=6/3.6^2+6/5.0^2+4/7.0^2=0.785$, so
\begin{equation}
\alpha=\frac{3.438\times0.785}{4.438^2}=0.137\ \text{eV}^{-1}.
\end{equation}
A single level at $\Delta$ has $S_2=S_1/\Delta$ and $S_1/(1+S_1)=1-m^*/m_0$, hence $\alpha=(1-m^*/m_0)^2/\Delta$. Your fitted model gives $0.7747^2/2.8=0.214$ eV$^{-1}$, 56\% above the three-level value. The reason is visible in the formula: at fixed mass $S_1$ is fixed, and $\alpha$ is proportional to $S_2/S_1$, a weighted mean of $1/\Delta_n$. All three chosen depths exceed 2.8 eV, so their mean is smaller than $1/2.8$ eV$^{-1}$. These values of $\alpha$ are for [100]. In other directions a coupling between $T_g$ and $T_u$ levels also enters at order $k^4$. The group $T_h$ allows two independent such couplings, for example $T_{g,x}$ to $T_{u,y}$ through $k_z$ and $T_{g,x}$ to $T_{u,z}$ through $k_y$. If they are equal (the symmetric form), a strength of 1 eV between $T_g$ and the first $T_u$ level lowers the three-level value to 0.126 eV$^{-1}$ along [111], and a stronger coupling lowers it further. If they are equal and opposite, $\alpha$ is unchanged. The formula for $\alpha$ also leaves out even levels of type $A_g$ and $E_g$. They drop out of the mass, but the path $c\to T_u\to(A_g,E_g)\to T_u\to c$ enters at order $k^4$ even along [100]; such levels lower $\alpha$ if they lie below $c$ and raise it if they lie above. The O 2p set has three $A_g$ states and three $E_g$ doublets. In the first model crystal the even doublet dominates: the formula gives 0.164 eV$^{-1}$ and the computed band $-0.33$ eV$^{-1}$, which moves to $-0.50$ eV$^{-1}$ in the second crystal with its smaller fundamental gap. The size and sign of the 56\% error, and the table below, therefore belong to the three-level model and are not shown for real In$_2$O$_3$.

\textbf{Q:} Does this matter in a doped film?

\textbf{A:} Take an electron density $n=3\times10^{20}$ cm$^{-3}$ and a scattering time $\tau=6$ fs, both held fixed. One spherical valley with two spins has $k_F=(3\pi^2n)^{1/3}=2.07$ nm$^{-1}$. Diagonalizing each model gives the Fermi energy $E_F$ above the minimum, the mass $m_F=\hbar^2k_F/(dE/dk)$ at $k_F$, and the mobility $\mu=e\tau/m_F$:
\begin{center}
\begin{tabular}{lccc}
Model & $E_F$ (eV) & $m_F/m_0$ & $\mu$ (cm$^2$/Vs)\\
Three $T_u$ levels & 0.668 & 0.263 & 40\\
Two-band, $E_P=16$ eV & 0.902 & 0.211 & 50\\
Two-band, fitted $E_P$ & 0.643 & 0.281 & 38
\end{tabular}
\end{center}
Relative to the first row, your original formula overstates the Fermi energy by 35\% and the mobility by 25\%. The fitted one errs by only 4\% and 6\%. At this density, and with no coupling between $T_g$ and $T_u$ levels, it is a serviceable interpolation of the three-level model; the symmetric form of such a coupling makes its errors larger along [111]. Its fault is the physical meaning given to its gap.

\section*{How far the numbers can be trusted}

\textbf{Q:} How close is this to real In$_2$O$_3$?

\textbf{A:} The fundamental gap, the strong optical onset some tenths of an eV above it, a mass near $0.2\,m_0$ and mobilities of some tens of cm$^2$/Vs in doped films are of the right rough size. The two deeper $T_u$ levels, the strengths and the scattering time are chosen, so the agreement in mass is not a prediction. Real doped films also contain impurities that break inversion locally. As an illustration only, a strength of 0.160 eV, borrowed from the model crystal, placed at 2.8 eV would by itself add 0.057 to $m_0/m^*=4.438$ and lower the mass by about 1\%. Broken inversion also shifts the other levels and strengths, so this term alone does not fix the net change; in the model crystal the 0.3 eV odd component lowers the mass along $x$ by 1.2\% in all. In an amorphous film neither $\mathbf k$ nor parity labels the states, and the selection rule no longer holds strictly.

\textbf{Q:} Which neglected effects are larger than that?

\textbf{A:} A $T_u$ level 6 eV above the minimum with strength 2 eV would subtract $2/6=0.333$ from $m_0/m^*$ and raise the mass by 8\%, to $0.244\,m_0$. Lattice polarization may matter more. For rough dielectric constants of 4 and 9 and a phonon energy of 0.05 eV, the Fr\"ohlich constant is $\alpha_F=1.09$. The standard weak-coupling factor $1+\alpha_F/6$ then raises the mass by 18\%; at this $\alpha_F$ the next term of the series, $0.0236\,\alpha_F^2$, brings it to about 21\%. That estimate omits screening by the electrons, so it suits low density better than $3\times10^{20}$ cm$^{-3}$.

The other effects I sized are small. If heating raises all the $T_u$ levels by 0.1 eV, the mass falls by 2\%. A symmetric $T_g$--$T_u$ coupling of strength 1 eV makes the energies at $k_F$ along [111] and [100] differ by 3.5 meV, about 0.5\% of $E_F$; this strength is chosen, and the difference grows roughly in proportion to it. At 300 K, $k_BT/E_F=0.04$, so the electrons are strongly degenerate. The numerical output below lists these values.

\textbf{Q:} When may I put the fundamental gap into the two-band formula, then?

\textbf{A:} When the valence top transforms as a vector, so that its element with the s-like minimum is allowed, and when it also carries nearly all of the sum in Eq.~(\ref{eq:mass}). In In$_2$O$_3$ the first condition already fails.

\section*{Values computed for the example and the checks}
\begin{verbatim}
BIXBYITE SYMMETRY
O atoms, In atoms per primitive cell: 24, 16
O 2p states per cell (no spin): 72
Tu triplets, Tg triplets in O 2p: 9, 9
Allowed couplings to Ag: Ag 0, Eg 0, Tg 0, Au 0, Eu 0, Tu 1
PLANE-WAVE MODEL CRYSTAL (not In2O3)
Cubic cell: 0.50 nm; V100, V110, V200: 0.3, 0.4, 0.9 eV
Fundamental gap, allowed gap: 2.085, 3.190 eV
EP of even valence top: 1.7e-29 eV
EP of deeper odd triplet: 8.145 eV
Mass from curvature, from sum: 0.28391, 0.28391 m0
Two-band mass, fundamental gap: 0.2038 m0
Two-band mass, allowed gap: 0.2814 m0
Mass shift, cutoff G^2 12 to 24: -0.0072 %
Second crystal, V110, V200: 0.3, 1.1 eV; mass 0.2881 m0
Second crystal gaps: 1.562, 3.247 eV
EP of valence top, inversion broken by 0.3 eV: 0.160 eV
Forbidden strength ratio when k doubles: 3.9935
K.P EXAMPLE (rough, round parameters)
Fundamental gap: 2.8 eV; Tu depths: [3.6 5.  7. ] eV
EP of the Tu levels: [6. 6. 4.] eV; total 16.0 eV
Terms EP/depth: [1.6667 1.2    0.5714]
Correct edge mass: 0.2253 m0
Effective gap: 4.654 eV
Two-band mass, fundamental gap: 0.1489 m0
Error of that mass: -33.9 %
Two-band mass, lowest allowed gap: 0.1837 m0
Nonparabolicity, correct: 0.1370 1/eV
Nonparabolicity, two-band: 0.2587 1/eV
EP fitted with fundamental gap: 9.627 eV
Nonparabolicity, fitted two-band: 0.2143 1/eV
Tg raised 0.5 eV, true mass: 0.2253 m0
Tg raised 0.5 eV, fitted formula: 0.1928 m0
Density: 3.0e+20 cm^-3; kF: 2.071 1/nm
Scattering time: 6.0 fs; temperature: 300 K
At kF: Fermi energy (eV), mass (m0), mobility (cm2/Vs)
  correct: 0.668, 0.2632, 40.1
  two-band: 0.902, 0.2110, 50.0
  fitted two-band: 0.643, 0.2808, 37.6
NEGLECTED EFFECTS
Tu level 6 eV above, EP 2 eV: mass 0.2436 m0
Warping at kF, [111]-[100], Tg-Tu EP 1 eV: 3.5 meV
Polaron inputs: eps 4.0, 9.0; phonon 0.05 eV
Frohlich constant: 1.088; mass factor 1.181
Tu levels raised 0.1 eV by heat: mass 0.2213 m0
kT: 0.0259 eV; kT/Fermi energy: 0.0387
\end{verbatim}
